\section*{Equilibrium vacancy fraction from a formation free energy}

\section{Problem}

Oxygen vacancies take part in the resistive switching of titanium dioxide. Consider a rutile crystal with $M$ equivalent oxygen sites that can exchange oxygen with its surroundings at fixed temperature and pressure. Emptying one specified site costs a free energy $g=1.0$ eV. The vacancies do not interact, and each has a single internal state.

\begin{enumerate}
\item What fraction $x$ of the oxygen sites is empty in equilibrium at $T=1000$ K?
\item What concentration does this mean, and how many vacancies does a switching cell 10 nm thick and 50 nm by 50 nm wide hold on average?
\item What would the equilibrium fraction be at 300 K, with $g$ held at 1.0 eV?
\item How far do interactions and errors in $g$ move the answer to the first question?
\end{enumerate}

The meaning of $g$ must be settled first. A first-principles calculation compares a crystal containing one vacancy with a perfect one. For a vacancy of charge $+2e$, where $e$ is the elementary charge,
\begin{equation}
g=G_{\mathrm{def}}-G_{\mathrm{perf}}+\mu_{\mathrm O}+2E_F .
\label{eq:g}
\end{equation}
The removed oxygen atom goes to a reservoir, which adds its chemical potential $\mu_{\mathrm O}$. Two electrons go to the electron reservoir, which adds twice the Fermi level $E_F$, measured on the energy scale of the two crystal calculations. The free energies $G_{\mathrm{def}}$ and $G_{\mathrm{perf}}$ include lattice vibrations. They do not include the entropy of choosing which site is empty, because the site is specified. The value 1.0 eV is given, not computed for TiO$_2$, and is taken to hold at the actual oxygen pressure and Fermi level.

\section{First estimate by scaling}

Each vacancy costs $g$ but gives the crystal more possible arrangements. If $n$ of the $M$ sites are empty and $n\ll M$, one more vacancy multiplies the number of arrangements by about $M/n=1/x$. The entropy gained is $k\ln(1/x)$, with $k$ the Boltzmann constant. In equilibrium the cost balances the gain:
\begin{equation}
g\approx kT\ln\frac1x .
\end{equation}
Each factor of ten in $x$ is therefore worth $kT\ln 10$. At 1000 K, $kT\approx0.086$ eV, so a decade is worth about $0.086\times2.3\approx0.2$ eV. A cost of 1.0 eV buys five decades:
\begin{equation}
x\sim10^{-5}.
\end{equation}

At fixed $g$ the number of decades scales as $1/T$. At 300 K it is $5\times1000/300\approx16.7$, which gives $x\sim2\times10^{-17}$.

\section{Exact solution of the model}

\subsection{Counting the arrangements}

The number of ways to place $n$ vacancies on $M$ sites is
\begin{equation}
W(n)=\frac{M!}{n!\,(M-n)!}.
\end{equation}
Relative to the perfect crystal, with the reservoirs included through $g$, the free energy is
\begin{equation}
G(n)=ng-kT\ln W(n).
\end{equation}
The term $ng$ is linear because the vacancies do not interact. To find the minimum, compare neighbouring values of $n$. The ratio of the counts is
\begin{equation}
\frac{W(n+1)}{W(n)}
=\frac{n!\,(M-n)!}{(n+1)!\,(M-n-1)!}
=\frac{M-n}{n+1},
\end{equation}
and hence
\begin{equation}
G(n+1)-G(n)=g-kT\ln\frac{M-n}{n+1}.
\end{equation}
Adding a vacancy lowers $G$ while this difference is negative. The difference grows with $n$, so there is one minimum, located where it changes sign. For large $M$ and $n$ the 1 beside $n$ can be dropped, and
\begin{equation}
\frac{n}{M-n}=e^{-g/kT}.
\end{equation}
With $x=n/M$ the left side is $x/(1-x)$. Write $f=e^{-g/kT}$. Then $x=f(1-x)$, so $x(1+f)=f$ and
\begin{equation}
x=\frac{f}{1+f}=\frac{1}{1+e^{g/kT}} .
\label{eq:x}
\end{equation}

\subsection{The mean number}

The minimum gives the most probable number. The mean follows from summing over all $n$ with weight $W(n)f^n$. By the binomial theorem,
\begin{equation}
\Xi=\sum_{n=0}^{M}W(n)f^n=(1+f)^M .
\end{equation}
Differentiating $f^n$ and multiplying by $f$ brings down a factor $n$, so
\begin{equation}
\langle n\rangle=f\frac{d\ln\Xi}{df}=\frac{Mf}{1+f}=Mx .
\end{equation}
Equation \eqref{eq:x} thus holds for the mean at any $M$. The same operation applied once more gives the variance:
\begin{equation}
\langle n^2\rangle-\langle n\rangle^2
=f\frac{d}{df}\frac{Mf}{1+f}=\frac{Mf}{(1+f)^2}=Mx(1-x).
\label{eq:var}
\end{equation}
For $M=10^7$, an explicit sum over $n$ gives a mean of 91.247 and a most probable number of 91. The mean corresponds to $x=9.12468\times10^{-6}$, in agreement with \eqref{eq:x}.

\subsection{Limits and the entropy balance}

For $g\gg kT$ the vacancies are dilute and $x\approx f$. Since $f/x=1+f$, the relative error of this form is $f$ itself. In the opposite limit, $g\to0$, formula \eqref{eq:x} gives $x=1/2$: a site is as likely to be empty as full. A real crystal would not remain the same crystal with half its oxygen missing, so this limit belongs to the counting model alone.

Solving \eqref{eq:x} for $g$ gives
\begin{equation}
g=kT\ln\frac{1-x}{x}.
\end{equation}
The right side is the configurational entropy gained per added vacancy, times $T$. At equilibrium it cancels $g$, so including it in $g$ as well would count it twice.

\subsection{Numbers}

At 1000 K,
\begin{equation}
kT=8.617333\times10^{-5}\times1000\ \mathrm{eV}=0.08617\ \mathrm{eV},
\qquad
\frac{g}{kT}=\frac{1.0}{0.08617}=11.60,
\end{equation}
and therefore
\begin{equation}
x=9.12\times10^{-6}.
\end{equation}
About nine oxygen sites in a million are empty. The dilute form gives the same value to this precision.

Rutile has four oxygen atoms in a tetragonal cell with edges of roughly $a=0.459$ nm and $c_0=0.296$ nm. The site density is
\begin{equation}
N=\frac{4}{a^2c_0}=\frac{4}{0.459^2\times0.296}\ \mathrm{nm^{-3}}
=6.41\times10^{22}\ \mathrm{cm^{-3}},
\end{equation}
and the vacancy concentration is
\begin{equation}
c=xN=5.85\times10^{17}\ \mathrm{cm^{-3}}=5.85\times10^{-4}\ \mathrm{nm^{-3}} .
\end{equation}
The cell volume is $10\times50^2=25\,000$ nm$^3$, so at the bulk concentration, with no effect of the electrodes, the cell holds 14.6 vacancies on average. By \eqref{eq:var} with $x\ll1$, the standard deviation is $\sqrt{14.6}\approx3.8$. In this noninteracting model at fixed Fermi level, the contents of such cells scatter about the mean by about a quarter of it.

At 300 K and the same $g$, $x=1.59\times10^{-17}$, and the mean number in the cell is $2.5\times10^{-11}$.

\section{Comparison of the two}

At 1000 K the scaling estimate $10^{-5}$ is about 10\% above the exact value. Its balance of cost against entropy is the dilute limit of \eqref{eq:x}, so the physics it leaves out is a relative correction of only $9\times10^{-6}$. The 10\% comes from rounding. A decade is worth $0.08617\times2.303=0.198$ eV, not 0.2 eV, so 1.0 eV buys 5.04 decades, and $10^{-0.04}=0.91$.

At 300 K the same rounding matters more, because the number of decades is multiplied by $1000/300$. The excess factor 1.096 becomes $1.096^{3.33}\approx1.36$. The unrounded estimate $10^{-50/3}=2.15\times10^{-17}$ is indeed 1.36 times the exact value. A fixed relative error in the size of a decade gives an absolute error in the exponent that is proportional to the exponent.

\section{How far the answer can be trusted}

\subsection{Errors in the free energy and temperature}

In the dilute limit an error $\delta g$ multiplies $x$ by $e^{-\delta g/kT}$. For 0.1 eV the factor is 3.19: $x$ is $2.91\times10^{-5}$ for $g=0.9$ eV and $2.86\times10^{-6}$ for $g=1.1$ eV. Leaving out a vibrational entropy of $1k$ per vacancy shifts $g$ by $kT$. If that entropy lowers $g$ from 1.0 eV, the fraction rises by a factor $e$, to $2.48\times10^{-5}$. With $g$ held fixed, $x$ is $8.12\times10^{-6}$ at 990 K and $1.02\times10^{-5}$ at 1010 K, so 10 K matters by 11 to 12\%. At fixed oxygen pressure $\mu_{\mathrm O}$ falls as the temperature rises. This lowers $g$ and makes the change in $x$ larger, if the other terms of \eqref{eq:g} stay the same.

These factors hold at a fixed Fermi level. Suppose instead that the vacancies supply all the free electrons, two each, and that the electrons are classical. Then the electron density $n_e=2xN$ is proportional to $e^{E_F/kT}$. Write $g=g_0+2E_F$, where $g_0$ collects the other terms of \eqref{eq:g}. In the dilute limit,
\begin{equation}
x=e^{-g_0/kT}\left(e^{E_F/kT}\right)^{-2}\propto e^{-g_0/kT}x^{-2},
\qquad\text{so}\qquad x\propto e^{-g_0/3kT}.
\end{equation}
An error of 0.1 eV in $g_0$ then changes $x$ by a factor of $3.19^{1/3}\approx1.5$. Extra vacancies release electrons, which raise the Fermi level and make further vacancies more costly.

\subsection{Short-range interaction}

Let each site have $z$ near neighbours, and let a neighbouring pair of vacancies carry an extra Boltzmann factor $w$. Of the $M(M-1)/2$ pairs of sites, $Mz/2$ are neighbours. To second order in $f$,
\begin{equation}
\Xi=1+Mf+f^2\left[\frac{M(M-1)}2+\frac{Mz}{2}(w-1)\right]+\dots
\end{equation}
In $\ln\Xi$, the square of the linear term subtracts $M^2f^2/2$, which leaves
\begin{equation}
\ln\Xi=Mf+\frac{Mf^2}{2}\left[z(w-1)-1\right]+\dots
\end{equation}
Applying $(f/M)\,d/df$ gives
\begin{equation}
x=f\left\{1+f\left[z(w-1)-1\right]+\dots\right\}.
\end{equation}

Each oxygen site in rutile has 11 oxygen neighbours within 0.30 nm. The term $-1$ in the bracket is already present without interaction, since \eqref{eq:x} gives $x=f/(1+f)\approx f(1-f)$. The interaction alone therefore changes $x$ by the relative amount $fz(w-1)$. If neighbouring vacancies are forbidden, $w=0$ and this is $-11f=-0.010\%$. Measured from $f$ instead of from the noninteracting $x$, the change is $-12f=-0.011\%$. For a trial binding energy of 0.3 eV, $w=32.5$ and
\begin{equation}
fz(w-1)=f\times11\times31.5=0.32\% .
\end{equation}
Both effects are small because a vacancy rarely has another beside it. Stronger binding enters exponentially through $w$ and could undo this. The 0.3 eV is a trial net binding. Two charges $+2e$ at these distances repel each other by 0.3 to 0.4 eV in a continuum of relative permittivity 60, which by itself would put $w$ close to zero.

\subsection{Coulomb interaction}

Charged vacancies also interact at long range. Let electrons of density $2c$ balance the vacancies, and let $\phi$ be the potential around one vacancy. In a medium of permittivity $\varepsilon$ the mean charge density is
\begin{equation}
\rho=2ce\left(e^{-2e\phi/kT}-e^{e\phi/kT}\right)\approx-\frac{6ce^2\phi}{kT},
\end{equation}
where the last form is linear in $\phi$. Poisson's equation becomes
\begin{equation}
\nabla^2\phi=\frac{\phi}{\lambda^2},\qquad
\lambda=\sqrt{\frac{\varepsilon kT}{6ce^2}} .
\end{equation}
For a point charge $q$ the decaying solution is $\phi=q\,e^{-r/\lambda}/(4\pi\varepsilon r)$. Subtracting the bare potential $q/(4\pi\varepsilon r)$ and letting $r\to0$ leaves the potential of the screening cloud at the vacancy, $-q/(4\pi\varepsilon\lambda)$. Building up the charge from 0 to $2e$ against this potential changes $g$ by
\begin{equation}
\Delta g=-\int_0^{2e}\frac{q\,dq}{4\pi\varepsilon\lambda}
=-\frac{(2e)^2}{8\pi\varepsilon\lambda}.
\end{equation}

With a rough relative permittivity of 60, $\lambda=9.0$ nm and $\Delta g=-5.3$ meV. The permittivity of rutile is anisotropic, and trial values of 58 across and 97 along the tetragonal axis would give $-4.3$ meV. At fixed Fermi level the shift of $-5.3$ meV raises $x$ by a factor $e^{5.32/86.17}=1.064$, or 6.4\%. If the electrons are to stay at density $2c$, as assumed for $\lambda$, the Fermi level moves instead. Each electron, of charge $-e$, is lowered by a quarter of the vacancy shift, 1.33 meV. The cube-root rule found above then gives a factor $e^{(5.32+2\times1.33)/(3\times86.17)}=1.031$, or about 3\%. Solving the nonlinear screening equation, with the cloud kept outside the nearest oxygen distance of 0.253 nm, gives $-5.05$ meV instead. The mean vacancy spacing, $c^{-1/3}=12$ nm, is comparable with $\lambda$, so a smooth cloud is a coarse picture and the result is a size, not a precise correction.

The screening length is also close to the 10 nm thickness of the switching cell, so electrodes can shift the potential throughout a real cell. A shift of 0.05 V changes the free energy of a vacancy of charge $+2e$ by 0.1 eV, and so its concentration by a factor of about 3. The count of 14.6 therefore describes a piece of bulk material of that size, not a cell between particular electrodes.

The electrons are close to classical. Their density is $1.17\times10^{18}$ cm$^{-3}$, against an effective density of states of $1.53\times10^{20}$ cm$^{-3}$ for a trial mass of one electron mass. At the same Fermi level, Fermi--Dirac statistics lowers their density by 0.27\%.

\subsection{The real material}

If oxygen vacancies are the only defects, the result means $\delta=2x\approx1.8\times10^{-5}$ in the formula TiO$_{2-\delta}$, a slightly reduced oxide. Titanium interstitials, which also form in reduced rutile, would add to $\delta$. The value of $g$ in a real sample depends on temperature, on oxygen pressure and on impurities, which shift the Fermi level. A switching film may be disordered, and a strongly reduced conducting filament can hold far more vacancies than this. There they may order into new phases, and the noninteracting formula fails. Of the assumptions given a number here, the one with the largest effect is equilibrium at the temperature of use. With $g$ fixed, cooling from 1000 K to 300 K lowers the equilibrium fraction by a factor of about $6\times10^{11}$. The size of this factor depends on what is held fixed. Suppose the vacancies supply all the electrons, the trial mass is used, and $g_0$ is referred to the conduction band edge. The factor is then about $5\times10^{7}$ at fixed $\mu_{\mathrm O}$ and about $2\times10^{12}$ at a fixed oxygen pressure of 1 bar. If cooling is too fast for oxygen to re-enter and for vacancies to move into or out of the cell, the cell keeps the vacancies it had at 1000 K, roughly 15 in the bulk estimate, and their number reflects its thermal history, not equilibrium at 300 K.

\section*{Calculated quantities}
\begin{verbatim}
formation free energy g = 1.0 eV
temperature T = 1000 K
Boltzmann constant = 8.617333e-05 eV/K
kT = 0.086173 eV
g/kT = 11.6045 (no unit)
site fraction, full formula = 9.12468e-06 (no unit)
site fraction, dilute formula = 9.12477e-06 (no unit)
relative error of dilute formula = 9.12e-06 (no unit)
sites in explicit sum M = 10000000 (count)
mean vacancies from sum = 91.247 (count)
most probable vacancies from sum = 91 (count)
mean fraction from sum = 9.12468e-06 (no unit)
configurational term, formula = 1.0000 eV
configurational term, numeric = 0.9995 eV
rutile a, c (rough) = 0.459, 0.296 nm
rutile oxygen parameter u (rough) = 0.305 (no unit)
oxygen site density = 6.414e+22 cm^-3
vacancy concentration = 5.853e+17 cm^-3
mean vacancy spacing = 12.0 nm
cell thickness, width = 10, 50 nm
mean vacancies in cell at T = 14.6 (count)
x for g = 0.9 eV = 2.912e-05 (no unit)
x for g = 1.1 eV = 2.859e-06 (no unit)
factor in x per 0.1 eV = 3.19 (no unit)
x at 990 K, same g = 8.115e-06 (no unit)
x at 1010 K, same g = 1.024e-05 (no unit)
x if g falls by kT (entropy 1 k) = 2.480e-05 (no unit)
oxygen neighbours within 0.30 nm = 11 (count)
nearest oxygen distance = 0.253 nm
change of x, neighbours forbidden = -0.0109 %
trial pair binding = 0.3 eV
pair Boltzmann factor w = 32.50 (no unit)
change of x, trial binding = 0.315 %
relative permittivity (rough) = 60 (no unit)
Debye length = 9.02 nm
Coulomb shift of g, simple law = -5.32 meV
Coulomb shift of g, nonlinear = -5.05 meV
change of x, Coulomb simple law = 6.4 %
free electron density = 1.171e+18 cm^-3
effective density of states = 1.527e+20 cm^-3
degeneracy change of density = -0.27 %
temperature of use = 300 K
x at temperature of use, same g = 1.59e-17 (no unit)
mean vacancies in cell at use = 2.5e-11 (count)
\end{verbatim}
